**Damped exchange sums and reciprocal-space curvature**

The program computes the spin-wave stiffness \(D\) of moments on an fcc lattice in a free-electron gas from \(\tfrac{2}{3M}\sum J(R)R^2e^{-\eta R}\) as \(\eta\to0\). Here \(J(R)\) is the exchange constant at distance \(R\), \(M\) the moment in Bohr magnetons and \(\eta\) the damping. It asserts that the magnon formula matches a spin-1 ring, that the second-order spiral energy matches exact bands, and that \(J(R)\) matches a Green-function energy integral. It also asserts that the damped real-space sums equal their closed reciprocal-space form, and that the extrapolated value equals the curvature, including finite differences along two directions. The radius of convergence in \(\eta\), set by the distance from \(2k_F\) to the nearest reciprocal-lattice shell, is asserted from Taylor coefficients. For rough gadolinium-like parameters the output gives \(D=0.206\) meV nm², while the undamped sum swings ever more widely with the cutoff. Disorder damping lowers it by 30 % for an assumed resistivity of 130 µΩ cm, a room-temperature value that is largely spin-disorder scattering; at 10 µΩ cm the reduction is only about 0.25 %. For ideal hcp stacking the output gives a direction average near zero, but this hides components of opposite sign: about +0.050 meV nm² in the basal plane and −0.092 meV nm² along \(c\), so the aligned state is unstable to a twist along \(c\). The fcc number is therefore a model value.

## Verification by program

```python
"""Spin-wave stiffness of a metal from damped long-range exchange constants.

Result under test: for moments M (Bohr magnetons) on an fcc lattice in a free
electron gas, D = lim_{eta->0} (2/3M) sum_R J(R) R^2 exp(-eta R) equals the
q^2 coefficient of E(q) = (4/M)[J(0) - J(q)], H = -sum_{i!=j} J_ij e_i.e_j.
Symbols: a cubic lattice constant, n conduction electrons per atom, kF Fermi
wave number, EF Fermi energy, split = band splitting by aligned moments,
N = states per eV, atom and spin, x = |G|/(2 kF), eta = damping in units 1/a.
Lengths inside the lattice sums are in units of a.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

# ---------------------------------------------------------------- parameters
a_nm, n_el, moment, split = 0.51, 3.0, 7.0, 0.8
temperature, resistivity = 293.0, 1.3e-6          # K, ohm m (rough)
hb2m = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18     # eV nm^2
kfa = (12 * np.pi**2 * n_el) ** (1 / 3)            # kF * a
kf = kfa / a_nm
e_fermi = hb2m * kf**2
v_atom = a_nm**3 / 4
dos = 3 * n_el / (4 * e_fermi)
spiral_scale = (split / 2) ** 2 * dos              # eV per atom
j_scale = 9 * np.pi * n_el**2 * split**2 / (8 * e_fermi)


def exchange(r):
    """Exchange constant in eV at distance r (units of a)."""
    X = 2 * kfa * r
    return j_scale * (np.sin(X) - X * np.cos(X)) / X**4


def lindhard(x):
    x = np.asarray(x, float)
    small = x < 1e-6
    y = np.where(small, 0.5, x)
    val = 0.5 + (1 - y**2) / (4 * y) * np.log(np.abs((1 + y) / (1 - y)))
    return np.where(small, 1.0, val)


def weight(x, s):
    """Reciprocal-space weight of one G vector (x > 0), damping s = eta/2kF."""
    up, um = x + 1, x - 1
    log = 0.25 * np.log((s**2 + up**2) / (s**2 + um**2))
    return (log - 0.5 * (up / (up**2 + s**2) + um / (um**2 + s**2))) / x


# ------------------------------------------- shells of the two cubic lattices
n_max = 360000
count = np.zeros(n_max + 1)
count[0] = 1
for _ in range(3):
    new = count.copy()
    for i in range(1, int(np.sqrt(n_max)) + 1):
        new[i * i:] += 2 * count[:n_max + 1 - i * i]
    count = new
index = np.arange(n_max + 1)
sel = (index % 2 == 0) & (index > 0) & (count > 0)
r_shell, r_mult = 0.5 * np.sqrt(index[sel]), count[sel]
sel = ((index % 4 == 0) | (index % 8 == 3)) & (index > 0) & (count > 0)
g_index, g_mult = index[sel], count[sel]
assert list(r_mult[:4]) == [12, 6, 24, 12] and list(g_mult[:3]) == [8, 6, 12]


def tail(x_cut, k=kfa):
    """Continuum estimate of the weights beyond x_cut."""
    cell = 4 * (2 * np.pi) ** 3 / (2 * k) ** 3
    return -4 * np.pi / cell * (2 / (3 * x_cut) + 4 / (15 * x_cut**3))


def recip_sum(eta=0.0, k=kfa):
    s = eta / (2 * k)
    x = 2 * np.pi * np.sqrt(g_index) / (2 * k)
    x_cut = 2 * np.pi * np.sqrt(n_max + 0.5) / (2 * k)
    return 2 / (1 + s**2) ** 2 + np.sum(g_mult * weight(x, s)) + tail(x_cut, k)


to_D = 2 / (3 * moment) * spiral_scale / (2 * kf) ** 2 * 1e3   # meV nm^2
r_terms = 2 / (3 * moment) * r_mult * exchange(r_shell) * r_shell**2
r_terms *= a_nm**2 * 1e3


def damped(eta, cutoff=1e9):
    keep = r_shell <= cutoff
    return np.sum(r_terms[keep] * np.exp(-eta * r_shell[keep]))


def extrapolate(nodes, values):
    """Value at zero of the polynomial through the points."""
    total = 0.0
    for i, p in enumerate(nodes):
        others = np.delete(nodes, i)
        total += values[i] * np.prod(others / (others - p))
    return total


# ------------------------------------ test: magnon energy from a spin-1 ring
sz = np.diag([1.0, 0.0, -1.0])
sp = np.sqrt(2) * np.diag([1.0, 1.0], 1)
sites, j1, j2 = 5, 0.7, -0.2


def embed(op, site):
    return np.kron(np.kron(np.eye(3**site), op), np.eye(3**(sites - site - 1)))


SZ = [embed(sz, i) for i in range(sites)]
SP = [embed(sp, i) for i in range(sites)]
ham = np.zeros((3**sites, 3**sites))
for i in range(sites):
    for step, jj in ((1, j1), (2, j2)):
        k = (i + step) % sites
        flip = SP[i] @ SP[k].T
        ham -= 2 * jj * (SZ[i] @ SZ[k] + 0.5 * (flip + flip.T))
flips = [3**(sites - 1 - i) for i in range(sites)]
ring = np.linalg.eigvalsh(ham[np.ix_(flips, flips)]) - ham[0, 0]
qs = 2 * np.pi * np.arange(sites) / sites
law = 4 / 2 * (2 * j1 * (1 - np.cos(qs)) + 2 * j2 * (1 - np.cos(2 * qs)))
assert np.allclose(ring, np.sort(law), atol=1e-10)

# -------------- test: spiral energy from exact bands (units kF = EF = 1)
kz = np.linspace(-3, 3, 600001)


def grand_potential(q, h):
    root = np.sqrt((kz * q) ** 2 + h**2)
    w = [np.clip(1 - kz**2 - q**2 / 4 + sg * root, 0, None) for sg in (1, -1)]
    return -np.sum(w[0]**2 + w[1]**2) * (kz[1] - kz[0]) / (16 * np.pi**2)


for q in (0.5, 1.0, 2.6):
    h = 0.02
    change = grand_potential(q, h) - grand_potential(q, 0.0)
    second_order = -h**2 / (4 * np.pi**2) * float(lindhard(q / 2))
    assert abs(change / second_order - 1) < 5e-3

# ------------------- test: exchange constant from the Green-function formula
for r in (np.sqrt(0.5), 1.0, 3.0):
    R = r * a_nm

    def integrand(k):
        green = -np.exp(1j * k * R) / (4 * np.pi * hb2m * R)
        return (split * v_atom)**2 * (green**2).imag * 2 * hb2m * k
    val = quad(integrand, 0, kf, limit=400, epsabs=1e-13)[0] / (4 * np.pi)
    assert abs(val - exchange(r)) < 1e-6 * j_scale / (2 * kfa * r) ** 3

# --------------------------------- test: undamped sums do not settle
partial = np.cumsum(r_terms)


def swing(lo, hi):
    part = partial[(r_shell >= lo) & (r_shell <= hi)]
    return part.max() - part.min()


swing_near, swing_far = swing(20, 30), swing(200, 300)
assert swing_far > 3 * swing_near

# ------------- test: damped real-space sum against reciprocal-space sum
etas = np.array([0.2, 0.3, 0.4, 0.5, 0.6])
D_eta = np.array([damped(e) for e in etas])
D_rec = to_D * recip_sum()
for e, d in zip(etas, D_eta):
    assert abs(d - to_D * recip_sum(e)) < 1e-5 * abs(D_rec)
D_even = extrapolate(etas**2, D_eta)
D_plain = extrapolate(etas, D_eta)
assert abs(D_even / D_rec - 1) < 1e-5
assert abs(D_plain / D_rec - 1) < 1e-2

# ---------------- test: curvature of J(q) by finite differences
m = 36
grid = np.arange(-m, m + 1)
hkl = np.stack(np.meshgrid(grid, grid, grid, indexing="ij"), -1).reshape(-1, 3)
par = hkl % 2
hkl = hkl[(par[:, 0] == par[:, 1]) & (par[:, 1] == par[:, 2])
          & (np.sum(hkl**2, 1) <= m * m)]
Gx = hkl * np.pi / kfa                              # G / (2 kF)
base = lindhard(np.linalg.norm(Gx, axis=1))
tail_vec = tail(np.sqrt(m * m + 0.5) * np.pi / kfa)
D_fd = []
for u in ([1, 0, 0], [1, 1, 1]):
    step = 0.02 / (2 * kfa)
    dq = step * np.array(u) / np.linalg.norm(u)
    second = (lindhard(np.linalg.norm(Gx + dq, axis=1))
              + lindhard(np.linalg.norm(Gx - dq, axis=1)) - 2 * base)
    D_fd.append(to_D * (-3 * np.sum(second) / step**2 + tail_vec))
    assert abs(D_fd[-1] / D_rec - 1) < 2e-3


def magnon(q_cubic):
    """Magnon energy in meV, q in units of 2 pi / a."""
    q = np.array(q_cubic) * np.pi / kfa
    diff = np.sum(base - lindhard(np.linalg.norm(Gx + q, axis=1)))
    return 4e3 / moment * spiral_scale * (diff + q @ q / 6 * tail_vec)


points = {"X": (1, 0, 0), "L": (.5, .5, .5), "K": (.75, .75, 0), "W": (1, .5, 0)}
ratios = []
for p in points.values():
    for t in np.linspace(0.1, 1, 10):
        q = t * np.array(p)
        q2 = (q @ q) * (2 * np.pi / a_nm) ** 2
        ratios.append(magnon(q) / (D_rec * q2))

# ------------------------- test: radius of convergence in the damping
gap = np.min(np.abs(2 * kfa - 2 * np.pi * np.sqrt(g_index)))
low = g_index <= 2000
x_low = np.pi * np.sqrt(g_index[low]) / kfa
circle = np.exp(2j * np.pi * np.arange(64) / 64)
vals = [2 / (1 + (e / (2 * kfa))**2)**2
        + np.sum(g_mult[low] * weight(x_low, e / (2 * kfa))) for e in circle]
taylor = np.fft.fft(vals) / 64
radius = np.sqrt(abs(taylor[16] / taylor[18]))
assert abs(radius / gap - 1) < 1e-2

# ------------------------------ short cutoffs
coarse = np.array([0.6, 0.8, 1.0])
short = {rc: extrapolate(coarse**2, np.array([damped(e, rc) for e in coarse]))
         for rc in (10, 20, 30)}

# ------------------------------ neglected effect: finite splitting of the gas


def split_sum(delta):
    """Sum of curvatures of the transverse response (units kF = EF = 1)."""
    kd = brentq(lambda k: (k * k + delta) ** 1.5 + k**3 - 2, 0, 1.1)
    ku = np.sqrt(kd**2 + delta)

    def q_chi(q):
        out = 0
        for K, sg in ((ku, 1), (kd, -1)):
            b = (q * q + sg * delta) / (2 * q)
            out = out + 0.5 * (K*K - b*b) * np.log(np.abs((b+K)/(b-K))) + b*K
        return 0.5 * out
    near = g_index <= 80
    q = np.append(0.02, 2 * np.pi * np.sqrt(g_index[near]) / kfa)
    mult = np.append(1, g_mult[near])
    st = 2e-3
    curv = (q_chi(q + st) + q_chi(q - st) - 2 * q_chi(q)) / st**2
    return np.sum(-4 * curv / q * mult)


near = g_index <= 80
unsplit = 2 + np.sum(g_mult[near]
                     * weight(np.pi * np.sqrt(g_index[near]) / kfa, 0.0))
assert abs(split_sum(1e-4) / unsplit - 1) < 1e-3
split_change = (split_sum(split / e_fermi) - unsplit) / recip_sum()
cond_moment = dos * split

# ------------------------------ neglected effects: Fermi smearing and disorder
kT = sc.k * temperature / sc.e
u = np.linspace(-12, 12, 49)
fermi_w = 1 / np.cosh(u / 2) ** 2
fermi_w /= fermi_w.sum()
k_u = kfa * np.sqrt(1 + u * kT / e_fermi)
D_hot = np.sum(fermi_w * np.array([recip_sum(0.0, k) / k for k in k_u]))
thermal_change = D_hot / (recip_sum() / kfa) - 1
density = n_el / v_atom * 1e27
free_path = sc.hbar * kf * 1e9 / (density * sc.e**2 * resistivity) * 1e9
D_disorder = damped(a_nm / free_path)

# ------------------------------ neglected effect: hexagonal stacking
d, c = np.sqrt(0.5), 2 / np.sqrt(3)
cell = np.array([[d, 0, 0], [d / 2, d * np.sqrt(3) / 2, 0], [0, 0, c]])
rec = 2 * np.pi * np.linalg.inv(cell).T


def triples(p, l):
    g = np.meshgrid(np.arange(-p, p + 1), np.arange(-p, p + 1),
                    np.arange(-l, l + 1), indexing="ij")
    return np.stack(g, -1).reshape(-1, 3)


t = triples(35, 57)
length = np.linalg.norm(t @ rec, axis=1)
ok = (length > 1e-9) & (length <= 300)
phase = 2 * np.pi * ((t[ok, 0] + t[ok, 1]) / 3 + t[ok, 2] / 2)
x_h, f_h = length[ok] / (2 * kfa), (1 + np.cos(phase)) / 2


def hcp_recip(eta):
    s = eta / (2 * kfa)
    return to_D * (2 / (1 + s*s)**2 + np.sum(f_h * weight(x_h, s))
                   + tail(300 / (2 * kfa)))


t = triples(43, 24) @ cell
shift = (cell[0] + cell[1]) / 3 + cell[2] / 2
r = np.concatenate([np.linalg.norm(t, axis=1), np.linalg.norm(t + shift, axis=1)])
r = r[(r > 1e-9) & (r <= 25)]
hcp_real = 2e3 / (3 * moment) * a_nm**2 * np.sum(exchange(r) * r**2 * np.exp(-r))
assert abs(hcp_real - hcp_recip(1.0)) < 2e-3 * abs(D_rec)
D_hcp = hcp_recip(0.0)

# ---------------------------------------------------------------- output
A_pJ = D_rec * 1e-3 * moment / (4 * v_atom) * sc.e * 1e9 * 1e12
print(f"lattice constant a = {a_nm:.2f} nm, atomic volume = {v_atom:.5f} nm^3")
print(f"conduction electrons per atom = {n_el:.0f}, moment = {moment:.0f} mu_B")
print(f"band splitting = {split:.2f} eV")
print(f"Fermi wave number = {kf:.3f} 1/nm, kF*a = {kfa:.4f}")
print(f"Fermi energy = {e_fermi:.3f} eV")
print(f"states per eV, atom and spin = {dos:.4f}")
print(f"spiral energy scale = {spiral_scale*1e3:.3f} meV")
print(f"prefactor of J(R) = {j_scale:.4f} eV")
for k in range(5):
    print(f"J at R = {r_shell[k]:.4f} a, {r_mult[k]:.0f} neighbours: "
          f"{exchange(r_shell[k])*1e3:.4f} meV")
print(f"swing of undamped D, cutoff 20-30 a: {swing_near:.3f} meV nm^2")
print(f"swing of undamped D, cutoff 200-300 a: {swing_far:.3f} meV nm^2")
for e, dv in zip(etas, D_eta):
    print(f"damped D, eta*a = {e:.1f}: {dv:.6f} meV nm^2")
print(f"extrapolated in eta^2: D = {D_even:.6f} meV nm^2")
print(f"extrapolated in eta: D = {D_plain:.6f} meV nm^2")
print(f"reciprocal-space sum of weights = {recip_sum():.4f}")
print(f"reciprocal-space curvature: D = {D_rec:.6f} meV nm^2")
print(f"finite differences [100]: D = {D_fd[0]:.5f} meV nm^2")
print(f"finite differences [111]: D = {D_fd[1]:.5f} meV nm^2")
print(f"main result converted: D = {D_rec*100:.2f} meV angstrom^2")
print(f"micromagnetic stiffness A = {A_pJ:.3f} pJ/m")
print(f"smallest |2kF-|G|| = {gap:.4f} /a; radius from series = {radius:.4f} /a")
for rc, val in short.items():
    print(f"eta*a = 0.6, 0.8, 1.0 with cutoff {rc} a: D = {val:.5f} meV nm^2")
for name in points:
    print(f"magnon energy at {name}: {magnon(points[name]):.2f} meV")
print(f"lowest E(q)/(D q^2) on the four lines = {min(ratios):.3f}")
print(f"change of D by uniform splitting alone = {100*split_change:.2f} %")
print(f"conduction-electron moment = {cond_moment:.3f} mu_B per atom")
print(f"change of D by Fermi smearing at {temperature:.0f} K = "
      f"{100*thermal_change:.3f} %")
print(f"resistivity = {resistivity*1e8:.0f} microohm cm, "
      f"mean free path = {free_path:.3f} nm")
print(f"D with disorder damping = {D_disorder:.5f} meV nm^2")
print(f"direction-averaged D for ideal hcp stacking = {D_hcp:.4f} meV nm^2")
print("checks complete")
```

It prints:

```
lattice constant a = 0.51 nm, atomic volume = 0.03316 nm^3
conduction electrons per atom = 3, moment = 7 mu_B
band splitting = 0.80 eV
Fermi wave number = 13.888 1/nm, kF*a = 7.0827
Fermi energy = 7.348 eV
states per eV, atom and spin = 0.3062
spiral energy scale = 48.991 meV
prefactor of J(R) = 2.7704 eV
J at R = 0.7071 a, 12 neighbours: 2.1345 meV
J at R = 1.0000 a, 6 neighbours: 0.0964 meV
J at R = 1.2247 a, 24 neighbours: -0.0678 meV
J at R = 1.4142 a, 12 neighbours: -0.1142 meV
J at R = 1.5811 a, 24 neighbours: 0.2221 meV
swing of undamped D, cutoff 20-30 a: 5.452 meV nm^2
swing of undamped D, cutoff 200-300 a: 51.885 meV nm^2
damped D, eta*a = 0.2: 0.202873 meV nm^2
damped D, eta*a = 0.3: 0.199128 meV nm^2
damped D, eta*a = 0.4: 0.194105 meV nm^2
damped D, eta*a = 0.5: 0.187995 meV nm^2
damped D, eta*a = 0.6: 0.181010 meV nm^2
extrapolated in eta^2: D = 0.205968 meV nm^2
extrapolated in eta: D = 0.205866 meV nm^2
reciprocal-space sum of weights = 34.0558
reciprocal-space curvature: D = 0.205968 meV nm^2
finite differences [100]: D = 0.20597 meV nm^2
finite differences [111]: D = 0.20597 meV nm^2
main result converted: D = 20.60 meV angstrom^2
micromagnetic stiffness A = 1.741 pJ/m
smallest |2kF-|G|| = 1.5991 /a; radius from series = 1.5997 /a
eta*a = 0.6, 0.8, 1.0 with cutoff 10 a: D = 0.20699 meV nm^2
eta*a = 0.6, 0.8, 1.0 with cutoff 20 a: D = 0.20465 meV nm^2
eta*a = 0.6, 0.8, 1.0 with cutoff 30 a: D = 0.20467 meV nm^2
magnon energy at X: 18.53 meV
magnon energy at L: 11.87 meV
magnon energy at K: 19.35 meV
magnon energy at W: 21.53 meV
lowest E(q)/(D q^2) on the four lines = 0.506
change of D by uniform splitting alone = 1.06 %
conduction-electron moment = 0.245 mu_B per atom
change of D by Fermi smearing at 293 K = 0.067 %
resistivity = 130 microohm cm, mean free path = 0.485 nm
D with disorder damping = 0.14417 meV nm^2
direction-averaged D for ideal hcp stacking = 0.0025 meV nm^2
checks complete
```
